# Relaxing Ferroelectric Stripe Domains and Extracting a Negative Layer Capacitance

## The physical question

A thin ferroelectric film lies on a linear dielectric between two metal electrodes. The dielectric prevents the electrodes from fully screening the polarization, and the film can lower its stray-field energy by dividing into stripes of opposite sign. When the voltage changes slightly, the domain walls shift and the electrode charge changes. How much of the voltage change falls across the ferroelectric, and can that part have the opposite sign to the charge change?

The method below relaxes the polarization with a Fourier-based Poisson solver and extracts the layer capacitance from small voltage steps. An independent linear-response calculation and grid refinement then measure the errors.

## Model and conventions

The ferroelectric occupies $0<z<t_f$ and the dielectric $t_f<z<t_f+t_d$. The polarization $P(x,z)$ points along $z$ and has period $L$ in $x$. The bottom electrode is at voltage $V$ and the top one at zero, so that positive $V$ gives a positive field $E_z=-\partial_z\phi$. The ferroelectric has background permittivities $\epsilon_z,\epsilon_x$; the dielectric has permittivity $\epsilon_d$. The mean-field energy density, apart from electrostatics, is

$$f=\tfrac a2P^2+\tfrac b4P^4+\tfrac g2|\nabla P|^2,\qquad a<0,\quad b,g>0,$$

with $\partial_zP=0$ at both faces. There is no free charge inside the stack, so

$$\partial_z(-\epsilon_z\partial_z\phi+P)-\epsilon_x\partial_x^2\phi=0 .$$

In the dielectric $P=0$ and both permittivities equal $\epsilon_d$.

A bar denotes an average over $x$. Averaging the Poisson equation removes the periodic lateral term, so $\bar D_z$ does not depend on $z$; it equals the bottom electrode charge per area, $Q$. The mean voltage across the dielectric is therefore $Qt_d/\epsilon_d$, even when the local fields are strongly nonuniform. With $V_f=V-\bar\phi(t_f)$,

$$V=V_f+\frac{Q}{C_d},\qquad C_d=\frac{\epsilon_d}{t_d}.$$

Dividing a small change of this equation by $\Delta Q$ gives

$$\frac1C=\frac1{C_f}+\frac1{C_d},\qquad C=\frac{\Delta Q}{\Delta V},\quad C_f=\frac{\Delta Q}{\Delta V_f}=\frac{CC_d}{C_d-C}.$$

For $C>0$, $C_f$ is negative when $C>C_d$. This $C_f$ is a differential property of the layer in this stack, at fixed period, and not a material constant.

## The spectral Poisson solver

Divide $z$ into cells of height $h$, with potentials on the nodes and $P$ in the cells. For each lateral wavenumber $k$, charge balance around node $j$ reads

$$\frac{D_{j+1/2}-D_{j-1/2}}h+\epsilon_{x,j}k^2\phi_j=0 .$$

At the interface node $\epsilon_{x,j}=(\epsilon_x+\epsilon_d)/2$, because half of its control volume lies in each material.

Let $B$ map interior node potentials to cell gradients. At $V=0$, $D=-\epsilon B\phi+P$. The flux difference above is $-B^TD$, so

$$S_k\phi=B^TP,\qquad S_k=B^T\epsilon B+k^2\,\mathrm{diag}(\epsilon_{x,j}).$$

If $B_f$ contains the ferroelectric rows of $B$, the field there is $-K_kP_k$ with $K_k=B_fS_k^{-1}B_f^T$. This matrix is symmetric and non-negative because $S_k$ is symmetric and positive. The voltage adds a uniform field $eV$ at $k=0$. Continuity of $D$ and the voltage sum give $e=1/(t_f+t_d\epsilon_z/\epsilon_d)$.

A known solution checks the solver. For $P=p\cos kx$, uniform in $z$, the potentials vary as $\sinh\kappa z$ and $\sinh k(t_f+t_d-z)$, where $\kappa=k\sqrt{\epsilon_x/\epsilon_z}$. Continuity of $\phi$ and $D_z$ gives the interface amplitude

$$\phi_i=\frac{p}{\epsilon_z\kappa\coth\kappa t_f+\epsilon_dk\coth kt_d}.$$

For an 8 nm period and the material values used below, the relative error in $\phi_i$ is $9.31\times10^{-3}$ with 32 ferroelectric layers and $2.35\times10^{-3}$ with 64. The ratio 3.96 agrees with second-order convergence.

## Relaxation with a descent guarantee

At fixed voltage the quantity to minimize is the electric enthalpy, $\int(f-PE_z-\tfrac12\mathbf E\cdot\epsilon\mathbf E)$, evaluated at the potential that solves Poisson's equation. That potential makes the expression stationary, so a variation of $P$ leaves only the explicit terms: the local and gradient forces minus $E_z=-KP+eV$. Integrating this force from $P=0$, where the enthalpy is $-C_0V^2/2$, gives per electrode area

$$G=h\sum_z\overline{\left(\tfrac a2P^2+\tfrac b4P^4+\tfrac12PAP-eVP\right)}-\tfrac12C_0V^2.$$

Here $A_k=K_k+gk^2+g\mathcal L_z$, $\mathcal L_z$ is the non-negative discrete form of $-\partial_z^2$, and $C_0$ is the stack capacitance at frozen $P$.

If the bottom voltage changes by $\delta V$, Poisson's equation turns the explicit variation into a boundary term, with outward normal $-\hat z$:

$$\delta G=\int\mathbf D\cdot\nabla\delta\phi=-Q\,\delta V .$$

The integral is per electrode area. Thus $dG/dV=-Q$ in a relaxed state, and differentiating $G$ explicitly gives

$$Q=C_0V+h\sum_z e\bar P .$$

The relaxation equation is $\rho\,\partial_tP=-R$, with

$$R=aP+bP^3+AP-eV .$$

Treat $A$ implicitly and the local force explicitly. With $\sigma=\rho/\Delta t$ and $d=P_{\rm new}-P$,

$$\sigma d=-(R+Ad)\quad\Longrightarrow\quad d=-(A+\sigma)^{-1}R .$$

Each wavenumber needs one small matrix, inverted once.

To find a safe time step, let $M>0$ bound $a+3bP^2$ between the old and new values. Taylor's theorem bounds the local energy change by $(aP+bP^3)d+Md^2/2$. The quadratic part changes by $dAP+dAd/2$. With $\langle u,v\rangle=h\sum_z\overline{uv}$,

$$\Delta G\le\langle R,d\rangle+\tfrac12\langle d,Ad\rangle+\tfrac M2\langle d,d\rangle.$$

Substituting $R=-(A+\sigma)d$ gives

$$\Delta G\le-\tfrac12\langle d,Ad\rangle-\left(\sigma-\tfrac M2\right)\langle d,d\rangle .$$

Since $A$ is non-negative, $G$ cannot rise if $\Delta t\le2\rho/M$. This guarantees descent, not time accuracy or arrival at the global minimum.

The algorithm is then:

1. Build $K_k$, $A_k$ and $(A_k+\sigma)^{-1}$ for the chosen period.
2. Start from a cosine stripe at $V=0$ and iterate until $R$ is negligible. Repeat for several periods and keep the one of lowest $G$.
3. At that fixed period, relax from the same domain state at $V_0+\delta V$ and at $V_0-\delta V$.
4. Compute $Q$ from $\bar D_z$ and $V_f$ from the mean interface potential, and divide their differences.

## Linear response and extraction errors

Differentiate $R=0$ with respect to $V$. With the Hessian $H=A+a+3bP^2$,

$$H\frac{dP}{dV}=e,\qquad C=C_0+h\sum_z\overline{e\,H^{-1}e}.$$

Moving the whole pattern sideways costs nothing in the continuum, so $H^{-1}$ is taken without that mode. The uniform drive does not excite it, because $\overline{\partial_xP}=0$. If the other eigenvalues are positive, then $C>C_0>0$. Stability does not require $C<C_d$, so it does not forbid a negative $C_f$.

**Voltage step.** At $V_0=0$ the stripe state maps onto itself under $P\to-P$ and a half-period shift. Hence $Q$ is odd on this branch: $Q=CV+C_3V^3+\dots$. Since $V_f=V-Q/C_d$,

$$C_f(\delta V)=\frac{C+C_3\delta V^2}{1-(C+C_3\delta V^2)/C_d}.$$

Expanding numerator and denominator gives the relative error

$$C_3\delta V^2\left(\frac1C+\frac1{C_d-C}\right)=\frac{C_3C_f}{C^2}\,\delta V^2 .$$

**Error amplification.** Differentiating $1/C_f=1/C-1/C_d$ at fixed $C_d$ gives

$$\frac{\delta C_f}{C_f}=\frac{C_f}{C}\,\frac{\delta C}{C}.$$

Extraction becomes ill-conditioned as $C\to C_d$, where $V_f$ hardly changes.

**Incomplete relaxation.** A small residual $R$ displaces $P$ by $H^{-1}R$. Using the symmetry of $H$, the charge error is $h\sum_z\overline{(H^{-1}e)R}$. It must be small compared with $\Delta Q$, so a smaller voltage step demands a tighter residual.

## Worked example

Take $t_f=8$ nm, $t_d=3$ nm, and relative permittivities $\epsilon_z=10$, $\epsilon_x=25$, $\epsilon_d=9$. The Landau parameters are $a=-2.5\times10^9$ m/F, $b=6.25\times10^{10}$ m$^5$/(F C$^2$) and $g=6\times10^{-10}$ m$^3$/F. They give a spontaneous polarization $\sqrt{-a/b}=20$ µC/cm² and an intrinsic coercive field of 1.9 MV/cm.

### Why stripes form

For uniform $P$ at $V=0$, the conditions $\epsilon_zE_f+P=\epsilon_dE_d$ and $E_ft_f+E_dt_d=0$ give

$$E_f=-\frac{t_d}{\epsilon_dt_f+\epsilon_zt_d}P .$$

The coefficient is $3.32\times10^9$ m/F. Adding $a$ leaves a positive stiffness of $0.82\times10^9$ m/F, so the dielectric stabilizes $P=0$ against uniform polarization. The lowest stripe stiffness at the chosen period is $-1.88\times10^9$ m/F, so stripes grow.

The period search gives 9.85 nm; 9.8 nm is used. There $G=-70.1$ mJ/m² (the converged value is $-70.0$ mJ/m²), against $-66.5$ and $-67.1$ mJ/m² at 0.8 and 1.25 times this period. With $\rho=5$ Ω m and $\Delta t=1$ ns, below the bound of 2.17 ns, relaxation takes 69 steps, and $G$ passes the test of not rising at any of them. The peak polarization is 19.5 µC/cm² at the bottom electrode but 6.7 µC/cm² in the last grid layer beside the dielectric; the converged value at the interface is about 6.5 µC/cm².

In a cell of two periods the two lowest Hessian eigenvalues are $-1.1\times10^{-5}|a|$ and $0.075|a|$. The first belongs to sideways translation, to within the grid error; its slight negative value probably reflects the grid's preference for certain wall positions. The second shows stability against the other disturbances that fit this cell.

### The capacitance

Between $-50$ and $+50$ mV, $\Delta Q=0.3363$ µC/cm² and $\Delta V_f=-26.6$ mV. The dielectric voltage rises by 126.6 mV, and the sum is the applied 100 mV. Therefore

$$C=\frac{0.3363}{0.1}=3.363\ \mu\mathrm{F/cm^2},\qquad C_f=\frac{0.3363}{-0.02662}=-12.6\ \mu\mathrm{F/cm^2}.$$

In SI units $C_f=-0.126$ F/m². The stack capacitance exceeds $C_d=2.656$ µF/cm² by 27%.

Relative to the Hessian value, the errors for $\delta V=50$, 100 and 200 mV are $1.59\times10^{-4}$, $6.34\times10^{-4}$ and $2.53\times10^{-3}$. Doubling the step multiplies the error by 3.99, as the quadratic law predicts. At 1 V bias, 50 mV steps and the Hessian both give $-15.0$ µF/cm². There $-dG/dV$ and $Q$ agree at 3.314 µC/cm².

These comparisons test the extraction, but both sides share one grid. Using 16, 32 and 64 ferroelectric layers gives $-12.664$, $-12.634$ and $-12.626$ µF/cm². If the remaining error is second order, the 32-layer result is off by about $(4/3)\times0.0073=0.010$ µF/cm², or 0.08%. Doubling the 32 lateral points changes it by less than 0.01%. The amplification factor $|C_f|/C$ is 3.76. The period matters more than the grid: going from 9.8 nm to the optimum 9.85 nm changes $C_f$ by about 0.08 µF/cm², to $-12.55$ µF/cm², and at 0.8 and 1.25 times 9.8 nm it is about $-16.4$ and $-9.7$ µF/cm².

## Two limiting cases

**A uniform layer at $P=0$.** Here $E=aP$, so $D=(\epsilon_z+1/a)E$ and

$$C_f^{\rm uniform}=\frac{\epsilon_z+1/a}{t_f}=-3.9\ \mu\mathrm{F/cm^2}.$$

The series rule would then give $C=8.4$ µF/cm², 2.5 times the stripe result. That state is unstable here, so its capacitance does not describe the relaxed film.

**Sharp stripes in thick layers.** Let the domains have fixed polarization $\pm P_0$ and mean $p_0=mP_0$. The up domains fill a fraction $(1+m)/2$ of the period, so the interface charge has cosine amplitudes $A_n=(4P_0/n\pi)\sin[n\pi(1+m)/2]$. When $kt_f$ and $kt_d$ are large, each harmonic produces a potential $A_n/(nk_1\epsilon_*)$, with $k_1=2\pi/L$ and $\epsilon_*=\sqrt{\epsilon_x\epsilon_z}+\epsilon_d$. The stray energy per area is

$$W=\sum_n\frac{A_n^2}{4nk_1\epsilon_*},\qquad A_n^2=\frac{8P_0^2}{n^2\pi^2}\left[1-(-1)^n\cos n\pi m\right].$$

Differentiating twice with respect to $p_0$ and summing the cosine series gives

$$\frac{d^2W}{dp_0^2}=\frac2{k_1\epsilon_*}\sum_n\frac{(-1)^n\cos n\pi m}{n}=-\frac{2}{k_1\epsilon_*}\ln\left(2\cos\frac{\pi m}2\right).$$

At $m=0$ this is negative: making the stripes unequal lowers their stray energy. Force balance, $t_fE=dW/dp_0$, gives $E=sp_0$ with $s=-2\ln2/(k_1\epsilon_*t_f)=-1.23\times10^9$ m/F. Then $(\epsilon_z+1/s)/t_f=-9.1$ µF/cm². The estimate has the sign of the full result and is 28% smaller in magnitude; its largest omission is the response of $P$ inside the domains. Replacing $\epsilon_z$ by $\epsilon_z+1/(2|a|)$, both in $\epsilon_*$ and in the last formula, gives $-11.8$ µF/cm²; smooth walls and finite layer thickness are still left out. The logarithm shrinks as $m$ grows from zero, which makes $C_f$ more negative, the trend also found at 1 V.

## Wall motion and real films

If both walls of an up domain move outward by $w$, then $\delta P=w|\partial_xP|$. This suggests a direct test: repeat the linear response while forbidding any component along $|\partial_xP|$ in each layer. The stack capacitance falls to 1.51 µF/cm² and $C_f$ becomes $+3.5$ µF/cm². In this model the negative response therefore needs wall motion. The constraint also removes part of the response inside the domains, so $+3.5$ is one measure of blocked walls, not a unique value. Fixing only the positions where $P$ crosses zero gives $C\approx1.9$ µF/cm² and $C_f\approx+7$ µF/cm², again positive.

The parameters lie in the rough range of a hafnium-zirconium oxide film on alumina, although $g$, which helps to set the period, is poorly known: $g=2\times10^{-10}$ and $1.2\times10^{-9}$ m$^3$/F give preferred periods of about 7.5 and 11.8 nm and $C_f$ of about $-15.7$ and $-10.9$ µF/cm². The bulk wall length $\sqrt{2g/|a|}=0.69$ nm is close to atomic spacing, where a continuum wall is doubtful. The assumption most at risk is free wall motion. Before the polarization responds, a 50 mV step changes the ferroelectric field by only 0.044 MV/cm, against a rough measured coercive field of 1 MV/cm. Walls pinned at that level would not follow, and the gain over $C_d$ would be lost, as the blocked-wall result shows. Grains, strain and in-plane polarization are also left out.

Other omissions can be sized with rough inputs:

- At zero voltage the peak normal field in the dielectric is 4.65 MV/cm half a grid cell from the interface and about 5.0 MV/cm at the interface itself, roughly 60% of a rough 8 MV/cm breakdown field; with the lateral component included, the total field at the interface peaks at about 5.8 MV/cm, roughly 70%. At 1 V it reaches about 7.9 MV/cm, so the 1 V result is a test of the method and not a safe operating point.
- For a 3 eV barrier, mass $0.3m_e$ and attempt rate $10^{13}$ s$^{-1}$, tunnelling fills interface traps in about 0.1 s. The time depends exponentially on these inputs: masses from $0.2m_e$ to $0.4m_e$ give about 0.6 ms to 7 s. Such charge could screen the stripes during slow measurements.
- An effective screening thickness of 0.02 nm at each electrode, added in series without relaxing the domains again, lowers $C$ to 2.9 µF/cm². Relaxing the stripes with this screening included gives about 3.2 µF/cm² at the same period, and $C_f$, with the two screening layers removed from the series sum along with $C_d$, becomes about $-9.5$ µF/cm².
- Scaling $a$ linearly towards zero at a rough 700 K reduces it by a factor 0.855 between 300 and 358 K. At fixed period, $C_f$ becomes $-13.6$ µF/cm².
- With $G$ kept at the value found above for the unscaled $a$, $|G|L^2$ is about 1400 times the thermal energy at 358 K; relaxing the stripes with the weaker $a$ at that temperature lowers this ratio to about 860. Thermal loss of the whole pattern is thus unlikely in this model, but the ratio does not measure wall fluctuations.

The remaining values are in the numerical output. For these inputs the grid and step errors are far smaller than the uncertainty about wall mobility, which can change the sign of $C_f$.

## Values computed for the example and the checks

```
thickness ferroelectric, dielectric: 8.0, 3.0 nm
relative eps_z, eps_x, eps_d: 10, 25, 9
a: -2.500e+09 m/F; b: 6.250e+10 m^5/(F C^2)
g: 6.00e-10 m^3/F; P_s: 20.0 uC/cm^2
intrinsic coercive field: 1.925 MV/cm
bulk wall length sqrt(2g/|a|): 0.693 nm
grid steps x, z: 0.3063, 0.2500 nm
Poisson error, 32 and 64 layers: 9.31e-03, 2.35e-03
preferred period: 9.85 nm; used: 9.8 nm
G at 0.8, 1, 1.25 periods: -66.540, -70.085, -67.080 mJ/m^2
stiffness of P=0, uniform: 8.218e+08 m/F
stiffness of P=0, stripe: -1.881e+09 m/F
viscosity: 5.0 ohm m; time step: 1.00 ns; bound: 2.17 ns
relaxation steps at V=0: 69
peak P at bottom electrode: 19.46 uC/cm^2
peak P at dielectric: 6.71 uC/cm^2
stray-field energy: 33.328 mJ/m^2
two lowest Hessian eigenvalues / |a|: -1.1e-05, 0.0750
C_0 (frozen P): 0.7813 uF/cm^2; C_d: 2.6563 uF/cm^2
from -50 to +50 mV: dQ = 0.33634 uC/cm^2, dV_f = -26.623 mV
same change: dV_d = 126.623 mV
C of stack: 3.3634 uF/cm^2; C/C_d: 1.2662
C_f, step 50 mV: -12.6335 uF/cm^2; relative error 1.59e-04
C_f, step 100 mV: -12.6395 uF/cm^2; relative error 6.34e-04
C_f, step 200 mV: -12.6634 uF/cm^2; relative error 2.53e-03
C_f from Hessian: -12.6315 uF/cm^2
effective relative permittivity C_f t_f/eps0: -114.15
C_f of uniform Landau layer: -3.8932 uF/cm^2
bias 1.0 V: Q = 3.3141 uC/cm^2, -dG/dV = 3.3140 uC/cm^2
bias 1.0 V: C_f steps, Hessian: -15.0221, -15.0218 uF/cm^2
blocked walls: C = 1.5111, C_f = 3.5052 uF/cm^2
C_f with 16, 32, 64 layers: -12.6640, -12.6335, -12.6262 uF/cm^2
C_f with 64 points in x: -12.6342 uF/cm^2
mean ferroelectric field change, 50 mV step: 0.01664 MV/cm
rough measured coercive field: 1.0 MV/cm
peak normal field in dielectric: 4.65 MV/cm
rough breakdown field: 8.0 MV/cm; ratio: 0.58
peak interface potential: 0.787 V
tunnel barrier: 3.0 eV; mass: 0.3 m_e; rate: 1e+13 1/s
WKB exponent: 27.58; trap filling time: 9.5e-02 s
electrode screening 0.02 nm each: C = 2.9198 uF/cm^2
rough Curie temperature: 700 K; room: 300 K; use: 358 K
factor on a at use: 0.855; C_f there: -13.6475 uF/cm^2
|G| L^2 / kT at use: 1362
```
